# The self-energy as U F/G and its broadening errors

## 1. Definitions and conventions

The single-impurity Anderson model is

$$H=\varepsilon_d\sum_\sigma n_\sigma+Un_\uparrow n_\downarrow+\sum_{k\sigma}\varepsilon_k c^\dagger_{k\sigma}c_{k\sigma}+\sum_{k\sigma}V_k\left(d^\dagger_\sigma c_{k\sigma}+c^\dagger_{k\sigma}d_\sigma\right),$$

with $n_\sigma=d^\dagger_\sigma d_\sigma$ and real $V_k$. Energies are measured from the Fermi level in units of the half bandwidth $D$, and $\hbar=1$.

Let the system be in a stationary state, a mixture of eigenstates $|m\rangle$ of $H$ with probabilities $p_m$. For two fermionic operators $A$, $B$ and complex $z$ off the real axis, define

$$\langle\langle A;B\rangle\rangle_z=\sum_{mn}\frac{(p_m+p_n)A_{mn}B_{nm}}{z-(E_n-E_m)} .$$

At $z=\omega+i0$ this is the retarded function. Two functions are needed:

$$G(z)=\langle\langle d_\sigma;d^\dagger_\sigma\rangle\rangle_z,\qquad F(z)=\langle\langle d_\sigma n_{-\sigma};d^\dagger_\sigma\rangle\rangle_z .$$

Since $H$ is real, their spectra $A_G=-\mathrm{Im}\,G/\pi$ and $A_F=-\mathrm{Im}\,F/\pi$ collect the real weights of the poles. The weights of $G$ are $(p_m+p_n)|d_{mn}|^2\ge0$; those of $F$ may have either sign. I write $A$ for $A_G$.

The bath enters through $\Delta(z)=\sum_kV_k^2/(z-\varepsilon_k)$, and the self-energy $\Sigma$ is defined by Dyson's equation

$$G(z)^{-1}=z-\varepsilon_d-\Delta(z)-\Sigma(z).\tag{1}$$

With this convention $\Sigma$ contains the mean-field shift. For a flat band, $\Gamma=\pi\sum_kV_k^2\delta(\omega-\varepsilon_k)$ is constant for $|\omega|<1$, and

$$\Delta(\omega+i0)=\frac{\Gamma}{\pi}\ln\frac{1+\omega}{1-\omega}-i\Gamma,\qquad \Delta(i0)=-i\Gamma .$$

## 2. The equation of motion

In the numerator of the definition multiply by $z=[z-(E_n-E_m)]+(E_n-E_m)$. The first part cancels the denominator and leaves $\sum_{mn}(p_m+p_n)A_{mn}B_{nm}=\langle AB+BA\rangle$. In the second part $A_{mn}(E_n-E_m)=[A,H]_{mn}$. Hence

$$z\langle\langle A;B\rangle\rangle_z=\langle\{A,B\}\rangle+\langle\langle[A,H];B\rangle\rangle_z .$$

For the commutators use $[a,bc]=\{a,b\}c-b\{a,c\}$. It gives $[d_\sigma,n_\sigma]=d_\sigma$, $[d_\sigma,d^\dagger_\sigma c_{k\sigma}]=c_{k\sigma}$ and $[d_\sigma,c^\dagger_{k\sigma}d_\sigma]=0$, so

$$[d_\sigma,H]=\varepsilon_dd_\sigma+Ud_\sigma n_{-\sigma}+\sum_kV_kc_{k\sigma},\qquad [c_{k\sigma},H]=\varepsilon_kc_{k\sigma}+V_kd_\sigma .$$

Take $B=d^\dagger_\sigma$ and write $G_k=\langle\langle c_{k\sigma};d^\dagger_\sigma\rangle\rangle$. Because $\{d_\sigma,d^\dagger_\sigma\}=1$ and $\{c_{k\sigma},d^\dagger_\sigma\}=0$,

$$zG=1+\varepsilon_dG+UF+\sum_kV_kG_k,\qquad zG_k=\varepsilon_kG_k+V_kG .$$

The second equation gives $G_k=V_kG/(z-\varepsilon_k)$, so the bath sum in the first is $\Delta G$:

$$(z-\varepsilon_d-\Delta)G-UF=1.\tag{2}$$

Multiplying (1) by $G$ gives $(z-\varepsilon_d-\Delta)G-\Sigma G=1$. Comparison with (2) yields $UF=\Sigma G$. Off the real axis $G$ has no zero: its weights are non-negative and sum to 1, so $\mathrm{Im}\,G\ne0$. Therefore

$$\boxed{\Sigma(z)=U\,\frac{F(z)}{G(z)}}\tag{3}$$

No approximation has been made. The identity holds for a finite bath as well as for a continuous one. In mean field $n_{-\sigma}$ is replaced by its average, $F=\langle n_{-\sigma}\rangle G$, and (3) returns the Hartree term $U\langle n_{-\sigma}\rangle$.

The total weights are the anticommutator averages: $\int A_G\,d\omega=1$ and $\int A_F\,d\omega=\langle\{d_\sigma n_{-\sigma},d^\dagger_\sigma\}\rangle=\langle n_{-\sigma}\rangle$.

## 3. What a ratio removes

The numerical renormalization group (NRG) gives discrete peaks, which have to be broadened. A linear broadening replaces each $\delta(\omega-\varepsilon)$ by a kernel $K(\omega,\varepsilon)$, the same for $G$ and $F$; the real part then follows from the broadened spectrum. Denote the result by $[\,\cdot\,]_b$. Since $UF=\Sigma G$ before broadening,

$$\Sigma_b=\frac{U[F]_b}{[G]_b}=\frac{[\Sigma G]_b}{[G]_b}.$$

For any real constant $\Sigma_0$, linearity gives

$$\Sigma_b-\Sigma_0=\frac{[(\Sigma-\Sigma_0)G]_b}{[G]_b}.\tag{4}$$

A constant self-energy thus survives any linear broadening, however badly $G$ is distorted. What remains is an error from the variation of $\Sigma$ across the kernel. Equation (4) is a weighted average with complex weights, so it does not by itself guarantee $\mathrm{Im}\,\Sigma_b\le0$.

More generally, small errors $\delta F$ and $\delta G$ change the ratio by

$$\delta\Sigma=\frac{U\,\delta F}{G}-\frac{UF\,\delta G}{G^2}=\Sigma\left(\frac{\delta F}{F}-\frac{\delta G}{G}\right).\tag{5}$$

Common relative errors cancel. Independent ones do not, and they are multiplied by $\Sigma$.

## 4. The logarithmic Gaussian

On the logarithmic energy grid of NRG a width proportional to energy is natural. The kernel used here is, for $\omega$ and $\varepsilon$ of equal sign and zero otherwise,

$$K(\omega,\varepsilon)=\frac{1}{|\varepsilon|}\,k\!\left(\frac{\omega}{\varepsilon}\right),\qquad k(s)=\frac{e^{-b^2/4}}{b\sqrt\pi}\,e^{-(\ln s)^2/b^2},\quad s>0 .$$

With $s=e^x$ and $x-x^2/b^2=b^2/4-(x-b^2/2)^2/b^2$ one finds $\int_0^\infty k\,ds=1$, so each peak keeps its weight.

**Scale average.** In $A_b(\omega)=\int d\varepsilon\,K(\omega,\varepsilon)A(\varepsilon)$ put $\varepsilon=\omega/s$. Then $|d\varepsilon|/|\varepsilon|=ds/s$ and

$$A_b(\omega)=\int_0^\infty\frac{ds}{s}\,k(s)\,A(\omega/s).$$

To obtain the complex function, insert this in $G_b(z)=\int d\omega\,A_b(\omega)/(z-\omega)$ and set $\omega=s\varepsilon$. The factor $s$ from $d\omega$ cancels the $s$ in $z-s\varepsilon=s(z/s-\varepsilon)$, which leaves

$$G_b(z)=\int_0^\infty\frac{ds}{s}\,k(s)\,G(z/s).\tag{6}$$

The same formula holds for $F$. Broadening averages the whole complex function over rescaled frequencies.

**Zero frequency.** Let $G$ and $F$ be bounded, with finite limits at $\omega\to0$. Then $G(\omega/s)\to G(0)$ under the integral, and

$$\int_0^\infty\frac{ds}{s}k(s)=\frac{e^{-b^2/4}}{b\sqrt\pi}\int_{-\infty}^{\infty}dx\,e^{-x^2/b^2}=e^{-b^2/4}.$$

Consequently

$$G_b(0)=e^{-b^2/4}G(0),\quad F_b(0)=e^{-b^2/4}F(0),\quad \Sigma_b(0)=\Sigma(0).\tag{7}$$

The kernel conserves the weight of each peak when integrated over $\omega$, but at fixed $\omega$ its integral over $\varepsilon$ is less than one. This lowers a flat spectrum. The ratio removes the loss completely in this limit.

**Small frequency.** Suppose $\Sigma=\Sigma(0)+\Sigma'(0)\omega$ and $G=G(0)+G'(0)\omega$ to first order. The average of $1/s$ over $k(s)\,ds/s$ is

$$\frac{e^{-b^2/4}}{b\sqrt\pi}\int dx\,e^{-x-x^2/b^2}=1 .$$

The term with $G'(0)$ enters numerator and denominator with the same factor $\Sigma(0)$ and drops out, so

$$\Sigma_b(\omega)=\Sigma(0)+e^{b^2/4}\,\Sigma'(0)\,\omega+\dots$$

The value at zero is right, but the slope is too large in magnitude by a factor $e^{b^2/4}$. In a Fermi liquid the quasiparticle weight $Z$ follows from $1/Z-1=-\Sigma'(0)$. It is therefore $1/Z-1$ that comes out too large by this factor, and $Z$ comes out too small.

**Inverting Dyson's equation instead.** If $\Sigma_D=\omega-\varepsilon_d-\Delta-1/G_b$ is formed from the broadened $G$ alone, subtraction of (1) at $\omega=0$ gives

$$\Sigma_D(0)-\Sigma(0)=\frac1{G(0)}-\frac1{G_b(0)}=\frac{1-e^{b^2/4}}{G(0)} .\tag{8}$$

The common factor now has nothing to cancel against.

## 5. The Friedel value

The spectrum is finally computed from $\Sigma_b$ and the continuous, unbroadened $\Delta$:

$$G_{\rm imp}(\omega)=\frac{1}{\omega-\varepsilon_d-\Delta(\omega+i0)-\Sigma_b(\omega)} .$$

Assume zero temperature and a Fermi liquid, so that $\mathrm{Im}\,\Sigma(0)=0$. With $E=\varepsilon_d+\mathrm{Re}\,\Sigma(0)$,

$$G(0)^{-1}=-E+i\Gamma,\qquad \pi\Gamma A(0)=\frac{\Gamma^2}{E^2+\Gamma^2}.\tag{9}$$

**Half filling.** For $\varepsilon_d=-U/2$ and a symmetric band, $A$ is even, so $\mathrm{Re}\,G(0)=0$ and $E=0$. The height is $\pi\Gamma A(0)=1$ for any $U$ for which the assumptions hold. Here $1/G(0)=i\Gamma$, and (8) becomes $-i\Gamma(e^{b^2/4}-1)$: the Dyson route invents a scattering rate at the Fermi level.

**General filling.** Take the wide-band limit, $\Delta=-i\Gamma$, and equal spin occupations. Differentiating (1) gives $\partial_\omega\ln G^{-1}=G(1-\partial_\omega\Sigma)$, hence

$$\langle n_\sigma\rangle=-\frac1\pi\mathrm{Im}\int_{-\infty}^0G\,d\omega=-\frac1\pi\Big[\arg G^{-1}\Big]_{-\infty}^0-\frac1\pi\mathrm{Im}\int_{-\infty}^0G\,\partial_\omega\Sigma\,d\omega .$$

The last integral vanishes, for the following reason. In the diagrammatic expansion $\Sigma(i\nu)$ is the derivative of a functional $\Phi[G]$, a sum of closed diagrams. The interaction conserves each spin, so $\Phi$ is unchanged when all frequencies of one spin are shifted together. Therefore $\int d\nu\,\Sigma(i\nu)\,\partial_\nu G(i\nu)=0$. In a Fermi liquid $\Sigma$ is continuous at $\nu=0$, where $G$ jumps, and integration by parts gives $\int d\nu\,G\,\partial_\nu\Sigma=0$. Because $G(-i\nu)=G(i\nu)^*$ and likewise for $\Sigma$, this integral equals $2i\,\mathrm{Im}\int_0^\infty d\nu\,G\,\partial_\nu\Sigma$. Rotating the contour from the negative real to the positive imaginary axis turns the real-frequency integral into minus this half-line integral, so its imaginary part is zero.

The argument of $G^{-1}$ is $\pi$ at $-\infty$; call it $\varphi$ at zero. Then $\langle n_\sigma\rangle=1-\varphi/\pi$. From (9), $\sin\varphi=\Gamma/\sqrt{E^2+\Gamma^2}$, and with $n_d=2\langle n_\sigma\rangle$

$$\pi\Gamma A(0)=\sin^2\varphi=\sin^2\!\left(\frac{\pi n_d}{2}\right).\tag{10}$$

A finite band adds a term with $G\,\partial_\omega\Delta$, so away from half filling (10) holds only approximately, when both $\Gamma$ and $|E|$ are small against $D$. For $U=0$, $\Gamma=0.05$ and $\varepsilon_d=0.1$ the height from (9) is 0.200, while $\sin^2(\pi n_d/2)=0.175$.

By (7), the ratio supplies the correct $\Sigma(0)$ and hence this height. The directly broadened spectrum gives $e^{-b^2/4}\sin^2(\pi n_d/2)$.

## 6. Discrete peaks

NRG replaces each range $\Lambda^{-n-1}<|\varepsilon|<\Lambda^{-n}$ by two levels, one of each sign, and maps the levels to a chain. With a narrow kernel the discreteness shows. As an estimate, take peaks at $\varepsilon_n\propto\Lambda^{-n}$ with weights $w_n=A\,\varepsilon_n\ln\Lambda$. This is a flat spectrum $A$ whose interval weight $A(1-1/\Lambda)\Lambda^{-n}$ is placed at $\varepsilon_n=(1-1/\Lambda)\Lambda^{-n}/\ln\Lambda$, the placement of the bath levels in the program; another placement would change the prefactor below. With $x=\ln\omega$ and $x_n=\ln\varepsilon_n$, the broadened spectrum is $A_b=A\ln\Lambda\,\frac{e^{-b^2/4}}{b\sqrt\pi}\sum_n e^{-(x-x_n)^2/b^2}$, an equally spaced row of Gaussians with period $L=\ln\Lambda$. The Fourier coefficients of the sum are $\frac1L\int_{-\infty}^{\infty}dx\,e^{-x^2/b^2}e^{-2\pi imx/L}=\frac{b\sqrt\pi}{L}e^{-(\pi mb/L)^2}$, so

$$\frac{A_b}{A}=e^{-b^2/4}\left[1+2\sum_{m\ge1}e^{-(\pi mb/\ln\Lambda)^2}\cos\frac{2\pi m(x-x_0)}{\ln\Lambda}\right].$$

These oscillations are largely common to $F$ and $G$ if the self-energy of the discrete chain is itself nearly constant at low energy, as expected for a Fermi liquid. Equation (4) then applies to the chain, and the oscillations cancel in the ratio although neither function is smooth.

## 7. A constant width

A Lorentzian of fixed half-width $\eta$ turns $1/(\omega-\varepsilon+i0)$ into $1/(\omega-\varepsilon+i\eta)$. Thus $G_b(\omega)=G(\omega+i\eta)$, the same holds for $F$, and

$$\Sigma_b(\omega)=\Sigma(\omega+i\eta).$$

With $Z^{-1}=1-\Sigma'(0)$, the leading error at zero frequency is

$$\mathrm{Im}\,\Sigma_b(0)\simeq\eta\,\Sigma'(0)=-\eta\left(\frac1Z-1\right).$$

It is negligible against $\Gamma$ if $\eta\ll Z\Gamma$, the Kondo scale for $Z\ll1$. Near that scale the ratio helps little. At half filling, $\Delta(i\eta)=-i\Gamma(2/\pi)\arctan(1/\eta)$, and the inverse heights $1/h$, with $h=\pi\Gamma A_b(0)$, are

$$\frac1{h_{\rm direct}}=\frac{\eta+\Gamma\frac2\pi\arctan\frac1\eta-\mathrm{Im}\,\Sigma(i\eta)}{\Gamma},\qquad \frac1{h_{\rm ratio}}=\frac{\Gamma-\mathrm{Im}\,\Sigma(i\eta)}{\Gamma}.$$

The ratio removes roughly $\eta/\Gamma$, but the term $-\mathrm{Im}\,\Sigma(i\eta)/\Gamma$ stays in both. For small $\eta$ it is $(\eta/\Gamma)(1/Z-1)$, the larger of the two when $Z<1/2$. A calculation that changes to a constant width near $\omega=0$ is subject to this limit.

## 8. Worked example

The parameters are $\Gamma=0.05$, $U=0.4$, $\Lambda=3$, with 27 chain sites and at least 170 states kept at each truncation. The states discarded along the chain, together with all states of the last step, form a complete basis, so the sum rules survive truncation; the excitation energies are approximate.

Identity (3) was first tested on an untruncated chain of three bath sites. At $z=0.1+0.05i$ and $\varepsilon_d=-0.13$, both Dyson's equation and $UF/G$ give $\Sigma=0.1202-0.0243i$.

**Half filling.** The Kondo scale is estimated as $Z\Gamma\approx0.006$, from $1/Z\approx8$. The heights $\pi\Gamma A$ at $\omega=5\times10^{-5}$, far below that scale, are:

| $b$ | $e^{-b^2/4}$ | direct | from $UF/G$ |
|---|---|---|---|
| 0.8 | 0.852 | 0.855 | 0.996 |
| 1.0 | 0.779 | 0.774 | 0.996 |
| 1.2 | 0.698 | 0.693 | 0.996 |

For $b=0.8$, equation (8) predicts $\mathrm{Im}\,\Sigma_D/\Gamma=1-1/0.852=-0.174$; the Dyson route gives $-0.170$ and the ratio $-0.004$. That last remainder hardly changes with $b$, which speaks against broadening as its source. It is mainly a truncation error. With 400 to 600 kept states it shrinks to about $-0.001$, the height from the ratio rises to 0.999, and the direct heights move by up to 0.006. On a shifted logarithmic grid with 300 states it is $+0.004$, so its sign is not fixed. The third digit of the table is therefore not converged. Equation (5) shows why accurate peaks matter: here $\Sigma(0)=U/2=4\Gamma$, so a relative mismatch of 0.01 between $F$ and $G$ would change $\Sigma$ by $0.04\,\Gamma$.

**Narrow kernel.** For $b=0.5$ the first harmonic in section 6 has amplitude $2e^{-(0.5\pi/\ln3)^2}\approx0.26$ relative to the mean $e^{-b^2/4}=e^{-0.0625}\approx0.94$. The estimate is a range $0.94\,(1\pm0.26)$, from 0.70 to 1.18. At six frequencies within a factor 3 the direct height runs from 0.71 to 1.16, while the height from the ratio stays between 0.994 and 0.998.

**Constant width.** For $\eta=0.005$, close to the Kondo scale, the direct height is 0.613 and the ratio gives 0.661. Both miss the Friedel value by more than 30%. The linear formula with $1/Z\approx8$ would give $1/(1+0.1\times7)\approx0.59$ for the ratio; it is only a rough guide at this width. The difference of the inverse heights is 0.118, against the predicted $\eta/\Gamma-[1-(2/\pi)\arctan(1/\eta)]=0.097$. The prediction rests on the equation of motion (2). Evaluating $\Delta(i\eta)$ with the discrete bath levels instead of the continuous band gives the same 0.097, so the gap of 0.021 measures how far the computed $G$ and $F$ violate (2) at this frequency. It is mainly due to truncation: with 400 to 600 kept states the gap falls below 0.005 and the direct height moves to about 0.62, while the ratio stays at 0.66.

**Away from half filling.** For $\varepsilon_d=-0.08$ and $b=0.8$ the calculation gives $n_d=0.784$, hence $\sin^2(\pi n_d/2)=0.889$. The ratio yields 0.898, about 1% higher. Part of this is the finite-band term $G\,\partial_\omega\Delta$ of section 5, which raises the reference to 0.894. With 400 kept states the ratio falls to 0.896 and the direct height below rises by about 0.003. The direct height is 0.763, close to $0.852\times0.889=0.757$.

**Higher frequencies.** At half filling and $\omega=0.2=U/2$, with $b=0.8$, the direct height is 0.128 and the ratio gives 0.168. The two differ, but there is no independent reference here to measure either error. The zero-frequency argument does not extend to this region: wherever $\Sigma$ varies strongly within the kernel, (4) leaves an error that depends on $b$. Comparing several values of $b$ is then a necessary check.

## Calculated quantities

```
Gamma = 0.05 D, U = 0.4 D, Lambda = 3
chain sites = 27, states kept at least = 170
last chain hopping = 6.592e-07 D
short chain: eps_d = -0.13 D, z = (0.1+0.05j) D, 3 bath sites
  Sigma from Dyson = 0.12021159-0.02429364j D
  Sigma from U F/G = 0.12021159-0.02429364j D
resonance at 0.1 D, width 0.05 D, omega = 0.07 D, b = 0.8
  G broadened + Kramers-Kronig = -3.711279-10.626295j /D
  G from scale average         = -3.711279-10.626295j /D
half filling: weight of G = 1.000000, of F = 0.500000
  occupation per spin = 0.500000
  1/Z estimate at i*0.0005 D = 8.04
  Kondo scale Z*Gamma = 6.22e-03 D
heights pi*Gamma*A at omega = 5e-05 D (Friedel: 1)
  b=0.8: direct 0.8545, exp(-b^2/4) 0.8521, U F/G 0.9958
    Im Sigma/Gamma: Dyson -0.1702, predicted -0.1735, U F/G -0.0041
  b=1.0: direct 0.7741, exp(-b^2/4) 0.7788, U F/G 0.9958
    Im Sigma/Gamma: Dyson -0.2917, predicted -0.2840, U F/G -0.0041
  b=1.2: direct 0.6933, exp(-b^2/4) 0.6977, U F/G 0.9957
    Im Sigma/Gamma: Dyson -0.4423, predicted -0.4333, U F/G -0.0042
narrow kernel b = 0.5, six omega from 5e-05 D, within factor 3
  direct: min 0.7149, max 1.1566
  U F/G : min 0.9936, max 0.9975
omega = 0.005 D, b = 0.8: direct 0.5368, U F/G 0.6411
omega = 0.2 D, b = 0.8: direct 0.1275, U F/G 0.1683
Lorentzian eta = 0.005 D at omega = 0
  direct 0.6130, U F/G 0.6608
  difference of inverse heights = 0.1179
  predicted difference          = 0.0968
asymmetric: eps_d = -0.08 D, b = 0.8, n_d = 0.7835
  sin^2(pi n_d/2) = 0.8887
  direct 0.7625, U F/G 0.8983
  predicted direct = 0.7573
```
